# Hartree Part of the Koopmans Shift for a Gaussian Wannier Orbital: verification in Python

```python
"""
Result under test: the Hartree part of the integral Koopmans shift of a filled
spin-orbital with a Gaussian density is -alpha/(2 sqrt(pi) sigma) hartree.
sigma: standard deviation per axis (bohr); alpha: relaxed/frozen curvature;
U: self-repulsion, the double integral of n(r)n(r')/|r-r'| (hartree);
X: local spin-density exchange part of the same shift (hartree).
Example: chloride 3p orbital as a stand-in for a filled NaCl Wannier orbital.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from pyscf import gto, scf, dft

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
C_X = 1.5 * (3 / (4 * np.pi)) ** (1 / 3)


def lowering(sigma, alpha):
    """Magnitude of the Hartree shift from the derived formula."""
    return alpha / (2 * np.sqrt(np.pi) * sigma)


def exchange_integrand(rho_spin, n_orb):
    """Exchange part of E(filled) - E(empty) - level, per unit volume."""
    rest = np.maximum(rho_spin - n_orb, 0.0)
    return -C_X * (rho_spin ** (4 / 3) - rest ** (4 / 3)
                   - 4 / 3 * rho_spin ** (1 / 3) * n_orb)


# ---- Chloride ion: orbital spread and true self-repulsion, three bases ----
ion_results = []
for basis in ("aug-cc-pvdz", "aug-cc-pvtz", "aug-cc-pvqz"):
    mol = gto.M(atom="Cl 0 0 0", charge=-1, spin=0, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    # occupied order: 1s, 2s, 2p (three), 3s, 3p (three)
    assert np.ptp(mf.mo_energy[6:9]) < 1e-4 and mf.mo_energy[8] < 0
    orbital = mf.mo_coeff[:, 8]
    r_squared = orbital @ mol.intor("int1e_r2") @ orbital
    dm_orbital = np.outer(orbital, orbital)
    repulsion = np.einsum("ij,ji", dm_orbital, mf.get_j(mol, dm_orbital))
    ion_results.append((basis, np.sqrt(r_squared / 3), float(repulsion)))
sigma = ion_results[-1][1]
U_ion = ion_results[-1][2]
sigma_shift = sigma / ion_results[-2][1] - 1
U_shift = U_ion / ion_results[-2][2] - 1
assert abs(sigma_shift) < 0.02 and abs(U_shift) < 0.02

# ---- Gaussian self-repulsion from shells and from Fourier space ----
r = np.linspace(0, 40, 80001)[1:]


def gaussian(width):
    return np.exp(-r**2 / (2 * width**2)) / (2 * np.pi * width**2) ** 1.5


def enclosed_charge(density):
    return cumulative_trapezoid(4 * np.pi * r**2 * density, r, initial=0)


def hartree_energy(density):
    """Energy stored in the electric field, with the tail outside the grid."""
    charge = enclosed_charge(density)
    return 0.5 * trapezoid(charge**2 / r**2, r) + charge[-1]**2 / (2 * r[-1])


def hartree_potential(density):
    outer = cumulative_trapezoid(4 * np.pi * r * density, r, initial=0)
    return enclosed_charge(density) / r + outer[-1] - outer


for width in (0.7, sigma, 2.5):
    assert abs(hartree_energy(gaussian(width)) / lowering(width, 1) - 1) < 1e-5
    U_fourier = 2 / np.pi * quad(lambda q: np.exp(-(q * width)**2), 0, np.inf)[0]
    assert abs(U_fourier / 2 / hartree_energy(gaussian(width)) - 1) < 1e-5

# ---- The background cancels from the Hartree part of the shift ----
n_gauss = gaussian(sigma)
background = 7 * 1.1**3 / (8 * np.pi) * np.exp(-1.1 * r)
total = background + n_gauss
removal = hartree_energy(total) - hartree_energy(background)
level_filled = trapezoid(4 * np.pi * r**2 * hartree_potential(total) * n_gauss, r)
level_empty = trapezoid(
    4 * np.pi * r**2 * hartree_potential(background) * n_gauss, r)
shift_filled = removal - level_filled
shift_empty = removal - level_empty
assert abs(shift_filled + lowering(sigma, 1)) < 2e-5
assert abs(shift_empty - lowering(sigma, 1)) < 2e-5

# ---- Screening: diagonalized two-level background against linear response ----
hop, coupling, U_toy, bare_level = 10.0, 1.0, 0.05, -0.3


def relaxed_energy_and_level(f):
    matrix = np.array([[f * coupling, -hop], [-hop, 0.0]])
    energies, states = np.linalg.eigh(matrix)
    energy = bare_level * f + U_toy * f**2 / 2 + energies[0]
    level = bare_level + U_toy * f + coupling * states[0, 0]**2
    return energy, level


energies0, states0 = np.linalg.eigh(np.array([[0.0, -hop], [-hop, 0.0]]))
transition = coupling * states0[0, 0] * states0[0, 1]
alpha_toy = 1 - 2 * transition**2 / (energies0[1] - energies0[0]) / U_toy
energy_full, level_full = relaxed_energy_and_level(1.0)
energy_none, _ = relaxed_energy_and_level(0.0)
toy_shift = energy_full - energy_none - level_full
toy_predicted = -alpha_toy * U_toy / 2
assert abs(toy_shift / toy_predicted - 1) < 0.01  # remainder: nonlinear response

# ---- Wavevector-dependent screening for rough NaCl parameters ----
eps_inf, lattice_nm = 2.3, 0.56
valence_density = 32 / (lattice_nm / BOHR_NM)**3  # four formula units, 8 each
k_fermi = (3 * np.pi**2 * valence_density) ** (1 / 3)
q_tf_squared = 4 * k_fermi / np.pi
plasma_squared = 4 * np.pi * valence_density


def dielectric(q):
    return 1 + 1 / (1 / (eps_inf - 1) + q**2 / q_tf_squared
                    + q**4 / (4 * plasma_squared))


def alpha_model(width):
    def integrand(x):
        return np.exp(-x**2) / dielectric(x / width)
    value = (quad(integrand, 0, 0.2, limit=200)[0]
             + quad(integrand, 0.2, 8, limit=200)[0])
    return 2 / np.sqrt(np.pi) * value


alpha = 1 / eps_inf
alpha_q = alpha_model(sigma)
assert abs(alpha_model(50.0) - alpha) < 1e-3
assert alpha_model(0.02) > 0.97
assert alpha < alpha_q < 1

# ---- Local exchange: isolated Gaussian, growing background, real ion ----
X_gauss_formula = C_X / 3 * 0.75**1.5 / (np.sqrt(2 * np.pi) * sigma)
X_by_background = [
    trapezoid(4 * np.pi * r**2
              * exchange_integrand(n_gauss + s * background, n_gauss), r)
    for s in (0.0, 0.2, 0.5, 1.0)]
assert abs(X_by_background[0] / X_gauss_formula - 1) < 1e-5
assert np.all(np.diff(X_by_background) < 0) and X_by_background[-1] > 0

X_grid = []
for grid_level in (2, 4):
    grid = dft.gen_grid.Grids(mol)
    grid.level = grid_level
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    occupied = (ao @ mf.mo_coeff[:, :9])**2
    n_ion = occupied[:, 8]
    rho_spin = occupied.sum(axis=1)
    assert abs(grid.weights @ n_ion - 1) < 1e-3
    X_grid.append(float(grid.weights @ exchange_integrand(rho_spin, n_ion)))
X_ion = X_grid[-1]
X_ion_isolated = float(grid.weights @ exchange_integrand(n_ion, n_ion))
assert abs(X_grid[1] / X_grid[0] - 1) < 0.01
assert 0 < X_ion < X_ion_isolated

# ---- Worked estimate and the sizes of the neglected effects ----
bare = lowering(sigma, 1)
estimate = lowering(sigma, alpha)
shape_ratio = (U_ion / 2) / bare
assert 0.8 < shape_ratio < 1.5  # the Gaussian must serve as an estimate
combined = alpha_q * (U_ion / 2 - X_ion)

print("Chloride 3p orbital, restricted Hartree-Fock")
for basis, width, repulsion in ion_results:
    print(f"  {basis}: sigma = {width:.4f} bohr, U = {repulsion:.4f} hartree")
print(f"TZ to QZ shift of sigma: {100 * sigma_shift:.3f} %")
print(f"TZ to QZ shift of U: {100 * U_shift:.3f} %")
print(f"sigma used: {sigma:.4f} bohr = {sigma * BOHR_NM:.4f} nm")
print(f"spread <r^2> = 3 sigma^2: {3 * sigma**2:.3f} bohr^2")
print(f"prefactor 1/(2 sqrt(pi)): {lowering(1, 1):.5f} hartree bohr")
print(f"prefactor in eV nm: {lowering(1, 1) * HARTREE_EV * BOHR_NM:.5f} eV nm")
print(f"Gaussian U: {2 * bare:.4f} hartree")
print(f"unscreened lowering, formula: {bare:.5f} hartree")
print(f"unscreened lowering: {bare * HARTREE_EV:.3f} eV")
print(f"filled shift with background, grid: {shift_filled:.5f} hartree")
print(f"empty shift with background, grid: {shift_empty:.5f} hartree")
print(f"rough eps_inf (input): {eps_inf:.1f}")
print(f"alpha = 1/eps_inf: {alpha:.4f}")
print(f"screened lowering: {estimate:.5f} hartree")
print(f"screened lowering: {estimate * HARTREE_EV:.3f} eV")
print("Two-level screening test")
print(f"  hop {hop:.1f}, coupling {coupling:.1f}, U {U_toy:.2f} hartree")
print(f"  bare level: {bare_level:.1f} hartree")
print(f"  alpha from linear response: {alpha_toy:.4f}")
print(f"  shift from diagonalization: {toy_shift:.6f} hartree")
print(f"  shift -alpha U/2: {toy_predicted:.6f} hartree")
print("Neglected effects")
print(f"  true/Gaussian self-repulsion: {shape_ratio:.3f}")
print(f"  exchange/Hartree, isolated Gaussian: {X_gauss_formula / bare:.4f}")
print(f"  exchange X, 3p alone: {X_ion_isolated:.5f} hartree")
print(f"  exchange X, 3p in ion: {X_ion:.5f} hartree")
print(f"  X in ion / true Hartree part: {X_ion / (U_ion / 2):.4f}")
print(f"  grid shift of X: {100 * (X_grid[1] / X_grid[0] - 1):.4f} %")
print(f"  rough lattice constant (input): {lattice_nm:.2f} nm")
print(f"  valence density: {valence_density:.5f} bohr^-3")
print(f"  Thomas-Fermi q^2: {q_tf_squared:.4f} bohr^-2")
print(f"  plasma frequency squared: {plasma_squared:.4f} hartree^2")
print(f"  alpha with eps(q): {alpha_q:.4f}")
print(f"  Gaussian lowering with eps(q): "
      f"{lowering(sigma, alpha_q) * HARTREE_EV:.3f} eV")
print(f"  lowering at 0.9 sigma, alpha fixed: "
      f"{lowering(0.9 * sigma, alpha) * HARTREE_EV:.3f} eV")
print(f"  lowering, ion U and X but Gaussian alpha: {combined * HARTREE_EV:.3f} eV")
print("verified")
```

Printed output:

```
Chloride 3p orbital, restricted Hartree-Fock
  aug-cc-pvdz: sigma = 1.3066 bohr, U = 0.4873 hartree
  aug-cc-pvtz: sigma = 1.3060 bohr, U = 0.4876 hartree
  aug-cc-pvqz: sigma = 1.3058 bohr, U = 0.4876 hartree
TZ to QZ shift of sigma: -0.015 %
TZ to QZ shift of U: 0.011 %
sigma used: 1.3058 bohr = 0.0691 nm
spread <r^2> = 3 sigma^2: 5.115 bohr^2
prefactor 1/(2 sqrt(pi)): 0.28209 hartree bohr
prefactor in eV nm: 0.40621 eV nm
Gaussian U: 0.4321 hartree
unscreened lowering, formula: 0.21604 hartree
unscreened lowering: 5.879 eV
filled shift with background, grid: -0.21604 hartree
empty shift with background, grid: 0.21604 hartree
rough eps_inf (input): 2.3
alpha = 1/eps_inf: 0.4348
screened lowering: 0.09393 hartree
screened lowering: 2.556 eV
Two-level screening test
  hop 10.0, coupling 1.0, U 0.05 hartree
  bare level: -0.3 hartree
  alpha from linear response: 0.5000
  shift from diagonalization: -0.012523 hartree
  shift -alpha U/2: -0.012500 hartree
Neglected effects
  true/Gaussian self-repulsion: 1.129
  exchange/Hartree, isolated Gaussian: 0.2849
  exchange X, 3p alone: 0.07820 hartree
  exchange X, 3p in ion: 0.03284 hartree
  X in ion / true Hartree part: 0.1347
  grid shift of X: -0.0000 %
  rough lattice constant (input): 0.56 nm
  valence density: 0.02700 bohr^-3
  Thomas-Fermi q^2: 1.1817 bohr^-2
  plasma frequency squared: 0.3393 hartree^2
  alpha with eps(q): 0.5123
  Gaussian lowering with eps(q): 3.012 eV
  lowering at 0.9 sigma, alpha fixed: 2.840 eV
  lowering, ion U and X but Gaussian alpha: 2.941 eV
verified
```
